# A Trace Gas of Low Ionization Energy Can Supply Most Ions

When a chromium target is sputtered in argon, a small amount of metal vapour enters the discharge. Argon atoms outnumber chromium atoms by about fifty to one, which suggests that nearly all ions are argon ions. But an argon atom needs about 16 eV for ionization and a chromium atom about 6.8 eV, while the electrons have a temperature of a few eV or less. Far fewer electrons can ionize argon than chromium. Which gas supplies most ions depends on both the number of atoms and the number of capable electrons.

"Supply" here means ions produced per volume and time by direct electron impact. Temperatures \(T\) and atomic energies are in eV; \(e\) is the elementary charge. Index A denotes the feed gas and B the trace, with \(E_A>E_B\).

## The counter-example

### Ionization rates

The model is Thomson's classical cross section. An electron of energy \(E\) transfers an energy between \(W\) and \(W+dW\) to an atomic electron at rest with cross section \(4\pi a_0^2\mathrm{Ry}^2\,dW/(EW^2)\). Integrating from \(W=E_j\) to \(W=E\), for \(N_j\) active electrons, gives

\[
\sigma_j(E)=\frac{4\pi a_0^2N_j\mathrm{Ry}^2}{E}\left(\frac1{E_j}-\frac1E\right),\qquad E>E_j .
\]

The Maxwellian energy distribution is \(2\pi^{-1/2}T^{-3/2}\sqrt E\,e^{-E/T}\), and the electron speed is \(\sqrt{2eE/m}\). Their product is \((\bar v/T^2)\,E\,e^{-E/T}\), with mean speed \(\bar v=\sqrt{8eT/(\pi m)}\). The rate coefficient is therefore

\[
K_j=\frac{\bar v}{T^2}\int_{E_j}^{\infty}\sigma_jE\,e^{-E/T}dE .
\]

Define \(s_j=4\pi a_0^2N_j(\mathrm{Ry}/E_j)^2\) and \(w_j=E_j/T\). Then \(\sigma_jE=s_jE_j^2(1/E_j-1/E)\). The first term integrates to \(e^{-w_j}/w_j\), the second to the exponential integral \(E_1(w_j)=\int_{w_j}^\infty e^{-t}dt/t\). Since \(E_j^2/T^2=w_j^2\),

\[
K_j=s_j\bar v\,w_j^2\left[\frac{e^{-w_j}}{w_j}-E_1(w_j)\right]
=s_j\bar v\,e^{-w_j}c(w_j),
\]
\[
c(w)=w\,[1-we^wE_1(w)] .
\]

For large \(w\), \(E_1=(e^{-w}/w)(1-1/w+2/w^2-6/w^3+\dots)\), so \(c=1-2/w+6/w^2-\dots\). The ratio of the two rates is

\[
\frac{K_B}{K_A}=\frac{s_B}{s_A}\,e^{(E_A-E_B)/T}\,\frac{c(w_B)}{c(w_A)} .
\]

### Particle and power balance

The plasma is taken as uniform, with singly charged positive ions. All ions leave at one speed \(u=\sqrt{eT/M}\) over an effective length \(d\). In steady state, \(n_jK_jn_e=n_j^+u/d\). Adding both species and using \(n_A^++n_B^+=n_e\) gives

\[
n_AK_A+n_BK_B=\frac ud. \tag{1}
\]

Let each electron-ion pair cost a fixed energy \(\varepsilon\), including excitation and the energy carried to the wall. For absorbed power density \(p\), the total ion production \(G\) and the electron density are

\[
G=\frac{p}{e\varepsilon},\qquad n_e=\frac{Gd}{u}.
\]

Trace atoms are refilled and lost with time \(\tau\), and their ions do not return from the wall as atoms. If \(n_{B0}\) is their density without ionization, then \((n_{B0}-n_B)/\tau=n_en_BK_B\), or

\[
n_B=\frac{n_{B0}}{1+n_eK_B\tau}. \tag{2}
\]

The argon density is held fixed, since argon ions return as gas.

### Numbers

The inputs are rough values chosen for illustration, with the metal supplied from outside the volume considered: 30 mTorr, 400 K, 2% chromium before depletion, \(d=10\) cm, \(M=40\) u, \(p=20\) mW/cm³, \(\varepsilon=100\) eV and \(\tau=2\) ms. Argon receives six active electrons and chromium one, a cautious choice for the trace.

The total gas density is \(7.24\times10^{14}\) cm⁻³. Equations (1) and (2) give \(T=1.62\) eV, where

\[
K_{\rm Ar}=5.54\times10^{-12},\qquad K_{\rm Cr}=1.27\times10^{-9}\ \text{cm}^3/\text{s}.
\]

Their ratio is 229. The exponential \(e^{9.2/1.617}\approx296\) sets its scale, and the other two factors reduce it somewhat: \(s_B/s_A=(16/6.8)^2/6\approx0.92\), and the ratio of the \(c\) factors is about 0.84.

The power balance gives \(G=0.020/(100\times1.602\times10^{-19})=1.25\times10^{15}\) cm⁻³ s⁻¹. With \(u/d=1.975\times10^4\) s⁻¹, \(n_e=6.32\times10^{10}\) cm⁻³. Hence \(n_eK_{\rm Cr}\tau=0.16\), and \(1/1.16=86\%\) of the chromium atoms remain neutral, a density of \(1.25\times10^{13}\) cm⁻³. The ionization frequencies per electron are

\[
\begin{aligned}
n_{\rm Ar}K_{\rm Ar}&=(7.10\times10^{14})(5.54\times10^{-12})=3.9\times10^3\ \text{s}^{-1},\\
n_{\rm Cr}K_{\rm Cr}&=(1.248\times10^{13})(1.267\times10^{-9})=1.58\times10^4\ \text{s}^{-1}.
\end{aligned}
\]

Their sum equals \(u/d\) within rounding. Chromium supplies 80% of the ions although it began as 2% of the gas. With the other inputs fixed, 0.92% chromium would already supply half.

## The correct general statement

For Maxwellian electrons and Thomson cross sections, the trace supplies most ions if and only if

\[
\frac{n_B}{n_A}\,\frac{K_B(T)}{K_A(T)}>1. \tag{3}
\]

The ratio \(K_B/K_A\) falls strictly with \(T\), from infinity in the cold limit to \(N_BE_A/(N_AE_B)\) in the formal hot limit. If \(n_B/n_A<N_AE_B/(N_BE_A)\), there is therefore one temperature \(T^*\) below which the trace leads and above which the feed leads. In a discharge sustained as above, a trace majority also requires \(p<2e\varepsilon n_{B0}/\tau\).

### Proof of the temperature dependence

Condition (3) compares the production rates \(n_en_jK_j\), from which \(n_e\) cancels. Write \(K_j\propto T^{-3/2}I_j\), with \(I_j=\int\sigma_jEe^{-E/T}dE\). Differentiating the exponential brings down \(E/T^2\), so

\[
\frac{d\ln K_j}{d\ln T}=\frac{\langle E\rangle_j}{T}-\frac32,
\]

where \(\langle E\rangle_j\) is the mean energy of the electrons that ionize species \(j\), an average with weight \(\sigma_jEe^{-E/T}\). Subtraction gives

\[
\frac{d\ln(K_B/K_A)}{d\ln T}=\frac{\langle E\rangle_B-\langle E\rangle_A}{T}.
\]

It remains to show that \(\langle E\rangle_A>\langle E\rangle_B\). Let \(h=\sigma_A/\sigma_B\). It is zero for \(E_B<E\le E_A\). Above \(E_A\) it is a positive constant times \((E-E_A)/(E-E_B)\), whose derivative is \((E_A-E_B)/(E-E_B)^2>0\). Thus \(h\) never decreases. Since the weight for A is \(h\) times the weight for B,

\[
\langle E\rangle_A-\langle E\rangle_B
=\frac{\langle Eh\rangle_B-\langle E\rangle_B\langle h\rangle_B}{\langle h\rangle_B}
=\frac{\langle(E-E')(h-h')\rangle_B}{2\langle h\rangle_B}>0,
\]

where primed quantities belong to a second, independent draw from the same distribution. The two brackets never have opposite signs, and \(h\) is not constant. In the example the mean energies are 19.0 eV for argon and 9.6 eV for chromium.

For \(T\to0\), \(c\to1\) and the exponential in the rate ratio diverges. For \(T\to\infty\), \(w\to0\) and \(c\to w\), so \(K_j\to s_j\bar vE_j/T\propto N_j/E_j\) at given \(T\). This gives the stated hot limit, 0.39 here. ∎

If \(x\) is the trace fraction of the neutral atoms present, equality in (3) reads \(x/(1-x)=K_A/K_B\), so the critical fraction is \(x_c=1/(1+K_B/K_A)\). For the argon-chromium model it is 0.28% at 1.5 eV, 1.3% at 2 eV, 6.1% at 3 eV and 40% at 10 eV. For 2% neutral chromium, \(T^*=2.20\) eV. At a prescribed 3 eV, argon would lead: \((0.02/0.98)\times15.4=0.31\), a chromium share of only 24%.

### The temperature is not an independent choice

With \(q=n_eK_B\tau\), multiplying (1) by \(n_e\) and inserting (2) gives

\[
n_An_eK_A+\frac{n_{B0}}{\tau}\frac{q}{1+q}=G. \tag{4}
\]

At fixed \(p\), \(n_e\propto T^{-1/2}\). The left side therefore rises with \(T\) if both \(K_j/\sqrt T\) rise, that is, if \(\langle E\rangle_j>2T\). The numerator of \(\langle E\rangle_j\) contains \(\int_{E_j}^\infty(E/E_j-1)e^{-E/T}dE=(T^2/E_j)e^{-w_j}\), while the denominator contains \(e^{-w_j}/w_j-E_1(w_j)\). Hence

\[
\frac{\langle E\rangle_j}{T}=\frac1{1-w_je^{w_j}E_1(w_j)} .
\]

Because \(we^wE_1(w)=\int_0^\infty e^{-t}\,w/(w+t)\,dt\) rises with \(w\), the condition holds below a definite temperature, set by the smaller ionization energy. Here it is 11.15 eV, and (4) has at most one solution below it.

Pure argon at the same total density and power requires 1.93 eV. Replacing 2% of it by chromium adds more ionization than it removes, so the balance moves down to 1.62 eV. This cooling divides \(K_{\rm Ar}\) by 5.4. For the same neutral densities, an estimate at 1.93 eV would give chromium a share of 61% instead of 80%. The trace strengthens its own lead by cooling the electrons.

### The supply of trace atoms

In (4), trace ion production is \(Sq/(1+q)<S\), where \(S=n_{B0}/\tau\). A majority needs more than \(G/2\), hence \(S>G/2\), which is the power condition stated above. For \(S=7.24\times10^{15}\) cm⁻³ s⁻¹ the bound is 232 mW/cm³. It is necessary but not sufficient; the full balance puts equal shares at 146 mW/cm³.

| Power (mW/cm³) | T (eV) | Neutral Cr left | Cr ion share |
|---:|---:|---:|---:|
| 1 | 1.58 | 99% | 84% |
| 20 | 1.62 | 86% | 80% |
| 100 | 1.74 | 48% | 60% |
| 500 | 1.89 | 13% | 20% |

Here \(n_{B0}\), \(\tau\) and \(\varepsilon\) are fixed. At low power \(q\to0\), and the share no longer depends on power. At high power the trace is used up and argon regains the lead. Power enters (1) and (2) only through \(n_e\tau\propto p\tau/\varepsilon\), so the 100 mW/cm³ row also describes 50 mW/cm³ with a pair cost of 50 eV.

## Real sputtering discharges

The pressure lies towards the high side for magnetron sputtering, and the average power density is modest; near a target, or during a pulse, it can be much higher. The metal fraction varies strongly with position. Sputtering also raises \(n_{B0}\) as power rises, so the table does not predict the response of a sputter source to its power setting.

The assumed supply \(S\) sets a further limit. It amounts to \(S/G=5.8\) chromium atoms per ion produced in the same volume, whereas an argon ion of a few hundred eV sputters roughly one chromium atom. The example therefore cannot be a complete sputter discharge that makes its own vapour. It describes a region fed with metal from elsewhere, such as a denser plasma close to the target, and \(p\) does not include the power spent there.

An important departure for a magnetron is the presence of fast electrons accelerated by the cathode sheath. Far above both thresholds, the Thomson ratio \(\sigma_B/\sigma_A\) tends to 0.39, so with the example's neutral densities such electrons make less than one chromium ion per hundred argon ions in this model. Real chromium can also lose its 3d electrons; estimates with Lotz's empirical or binary-encounter cross sections that include them give roughly three to five per hundred, depending on the electron energy and the constants adopted. If they cause more than about half of all ionization, argon supplies the majority whatever the cooler electrons do.

Electron impact on argon metastables also helps the feed. Metastables can ionize chromium atoms in collisions too (Penning ionization). This favours chromium ions and may outweigh the help to argon, so the next two figures show the electron-impact effect alone, not the net effect of metastables. An assumed metastable fraction of \(10^{-4}\) of the argon, with a 4 eV threshold and one active electron, lowers the chromium share to 76%; a fraction of \(9.4\times10^{-4}\) lowers it to one half. Halving the chromium cross section gives 57%. These results limit how firmly the 80% can be read, since the Thomson rates are themselves a model. Near 1.6 eV the Thomson argon rate is up to about nine times larger than more realistic estimates. With Lotz, binary-encounter or fitted rates in the same balance, pure argon needs 2.0 to 2.5 eV, the mixture 1.5 to 2.1 eV, and the chromium share lies between 74% and 96%. The trace still leads, but the temperatures and shares quoted here are not accurate to the digits shown for the real gases.

Two other changes raise the chromium share. A Druyvesteyn distribution, whose tail falls as the exponential of \(-E^2\), gives 99.9% at an effective temperature of 2.28 eV. An ion mass of 52 u for all ions gives 82%. Charge transfer from argon ions to chromium atoms, at an assumed \(10^{-9}\) cm³/s, would convert 39% of the argon ions before they reach the wall, if the chromium density stayed unchanged. Its direct effect is on the ions arriving there. The electron-impact production compared in (3) changes indirectly, through the extra loss of neutral chromium. The numerical output below lists these cases with their inputs.

## Table of computed values

```
INPUTS (rough typical values)
Ionization energy: Ar 16 eV, Cr 6.8 eV
Active electrons: Ar 6, Cr 1
Pressure 30 mTorr, gas 400 K
Cr fraction before depletion 2.0 %
Loss length 10 cm, ion mass 40 u
Power 20 mW/cm3, pair cost 100 eV
Trace refill time 2.0 ms
RATES: T eV | K_Ar cm3/s | K_Cr cm3/s | ratio | critical Cr %
1.5 | 2.484e-12 | 8.956e-10 | 360.58 | 0.277
2.0 | 3.946e-11 | 2.967e-09 | 75.17 | 1.313
3.0 | 6.414e-10 | 9.850e-09 | 15.36 | 6.113
5.0 | 6.095e-09 | 2.543e-08 | 4.17 | 19.336
10.0 | 3.298e-08 | 4.918e-08 | 1.49 | 40.146
Hot limit of K_Cr/K_Ar: 0.392
Equal production at input fraction: T = 2.199 eV
Unique balance guaranteed below T = 11.15 eV
STEADY STATE
Total gas density 7.242e+14 cm^-3
T with argon only 1.935 eV; with Cr 1.617 eV
K_Ar 5.535e-12, K_Cr 1.267e-09 cm3/s
K_Ar reduced by cooling: factor 5.39
Mean ionizing energy: Ar 19.00 eV, Cr 9.61 eV
Ion loss speed 1.975e+05 cm/s, loss rate 1.975e+04 s^-1
Electron density 6.320e+10 cm^-3
Neutral Cr density 1.248e+13 cm^-3
Neutral Cr left 86.2 %
Ar ionization 3.928e+03 s^-1 per electron
Cr ionization 1.582e+04 s^-1 per electron
Total ion production 1.248e+15 cm^-3 s^-1
Cr share of ion production 80.1 %
Cr share at argon-only T, same neutrals 60.8 %
Cr fraction needed for half the ions 0.918 %
POWER SCAN: mW/cm3 | T eV | neutral Cr left % | Cr ion share %
1 | 1.581 | 99.3 | 84.2
20 | 1.617 | 86.2 | 80.1
100 | 1.743 | 48.5 | 59.8
500 | 1.887 | 12.5 | 20.3
Cr atom supply limit 7.242e+15 cm^-3 s^-1
Half-share power 145.9 mW/cm3
Upper bound from atom supply 232.1 mW/cm3
NEGLECTED EFFECTS
Ar metastables 1e-4 of Ar, 4 eV threshold: Cr share 76.5 %
Metastable fraction that cuts Cr to half: 9.43e-04
Druyvesteyn electrons: T_eff 2.282 eV, Cr share 99.9 %
Ion mass 52 u for all ions: Cr share 82.3 %
Half Cr cross section: Cr share 57.1 %
Assumed charge-transfer rate 1.0e-09 cm3/s
Ar ions converted to Cr ions before wall 38.7 %
```
